**Spinor overlap and remote-phonon backscattering in graphene**

The program tests the intraband factor $F(\theta)=(1+\cos\theta)/2$, where $\theta$ is the angle between the initial wavevector $\mathbf k$ and the final one $\mathbf k'$. It asserts the intraband and interband overlap formulas against numerically diagonalized spinors with random lengths and directions. It also evolves an electron in a travelling scalar wave and asserts that the resonant transition probability reproduces the overlap at five angles, for both emission and absorption. At 180 degrees the computed probability is below $10^{-16}$, although the energy changes from 150 meV to 100 or 200 meV. Further assertions cover the backscattering restored by a gap or by a sublattice-odd potential, the warping estimate against the nearest-neighbour lattice model, the field-energy law, and the momentum-loss ratio for constant coupling. For emission, the residual $F$ at 180 degrees is at most $4.55\times10^{-5}$ from warping and is $1.74\times10^{-3}$ from a 10 meV gap. At a graphene-surface separation of 0.35 nm and without screening, the ratio of momentum loss with the spinor to that without it is 0.502 for emission and $-0.024$ for absorption; the negative value is a net momentum gain from forward absorption, and its sign depends on the separation. Static screening changes these ratios to 0.302 and 0.184, and the program does not compute an absolute mobility.

## Check in Python

```python
# RESULT UNDER TEST: in one graphene valley, H(k) = hbar v sigma.k, a scalar
# phonon potential scatters an electron within its band with the factor
# F(theta) = (1 + cos theta)/2, whatever the initial and final energies.
# Hence F = 0 at theta = 180 degrees even when the energy changes.
# Symbols: theta = angle between initial k and final k'; q = |k' - k|;
# d = distance from phonon surface to graphene; m = half the band gap;
# a_cc = carbon bond length. Energies in meV, lengths in nm.
# The intervalley coupling is evaluated at q equal to the valley separation,
# neglecting the small wavevectors k and k' measured from the valley centres.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

identity = np.eye(2)
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]])
sigma_z = np.diag([1.0, -1.0]).astype(complex)


def dirac(p, m=0.0):
    """Dirac Hamiltonian; p = hbar v k is given in meV."""
    return p[0] * sigma_x + p[1] * sigma_y + m * sigma_z


def spinor(hamiltonian, band):
    """Numerical eigenvector: band = +1 conduction, -1 valence."""
    return np.linalg.eigh(hamiltonian)[1][:, 1 if band > 0 else 0]


def vector(length, angle):
    return length * np.array([np.cos(angle), np.sin(angle)])


# Model parameters (rough typical values for graphene on hafnium oxide)
velocity = 1.0e6            # m/s
E_initial = 150.0           # meV, also taken as Fermi energy and 300 K chemical potential
E_phonon = 50.0             # meV
d = 0.35                    # nm
temperature = 300.0         # K
a_cc = 0.142                # nm
half_gap = 5.0              # meV, used only to size a neglected gap
kappa = 3.0                 # background dielectric constant for screening
hbar_v = const.hbar * velocity / const.e * 1e12     # meV nm
finals = {"emission": E_initial - E_phonon,
          "absorption": E_initial + E_phonon}
k_initial = E_initial / hbar_v

# Test: overlaps of diagonalized spinors, random lengths and directions
rng = np.random.default_rng(4)
for _ in range(200):
    p1, p2 = rng.uniform(5, 400, 2)
    angle1, angle2 = rng.uniform(0, 2 * np.pi, 2)
    for band in (1, -1):
        amp = np.vdot(spinor(dirac(vector(p2, angle2)), band),
                      spinor(dirac(vector(p1, angle1)), 1))
        assert abs(abs(amp)**2 - (1 + band * np.cos(angle1 - angle2)) / 2) < 1e-12


# Test: exact evolution in V0 cos(q.r - w t). In the basis of momenta k + n q
# with phases exp(-i n w t) the driven problem has a constant Hamiltonian.
def driven_overlap(E1, E2, theta, m=0.0, V0=0.2, n_max=5):
    """Transition probability to k' and the overlap inferred from it."""
    p1 = vector(np.sqrt(E1**2 - m**2), 0.0)
    p2 = vector(np.sqrt(E2**2 - m**2), theta)
    size = 2 * n_max + 1
    H = np.zeros((2 * size, 2 * size), complex)
    for i in range(size):
        n = i - n_max
        block = slice(2 * i, 2 * i + 2)
        H[block, block] = dirac(p1 + n * (p2 - p1), m) - n * (E2 - E1) * identity
        if i + 1 < size:
            following = slice(2 * i + 2, 2 * i + 4)
            H[block, following] = H[following, block] = V0 / 2 * identity
    start = np.zeros(2 * size, complex)
    start[2 * n_max:2 * n_max + 2] = spinor(dirac(p1, m), 1)
    levels, modes = np.linalg.eigh(H)
    duration = 2 / V0       # in units of hbar/meV; resonance gives sin^2|overlap|
    state = modes @ (np.exp(-1j * levels * duration) * (modes.conj().T @ start))
    amp = np.vdot(spinor(dirac(p2, m), 1), state[2 * n_max + 2:2 * n_max + 4])
    return abs(amp)**2, np.arcsin(min(1.0, abs(amp)))


driven = {}
for name, E_final in finals.items():
    for degrees in (60, 90, 120, 150, 180):
        theta = np.radians(degrees)
        probability, overlap = driven_overlap(E_initial, E_final, theta)
        driven[name, degrees] = (probability, overlap**2)
        # tolerance: off-resonant admixture is of order V0/(level distance)
        assert abs(overlap - np.sqrt((1 + np.cos(theta)) / 2)) < 4e-3
    assert driven[name, 180][0] < 1e-16

# Test: a gap restores backscattering, from the same driven evolution
gap_factor = {}
for name, E_final in finals.items():
    delta_sum = np.arcsin(half_gap / E_initial) + np.arcsin(half_gap / E_final)
    gap_factor[name] = np.sin(delta_sum / 2)**2
    overlap = driven_overlap(E_initial, E_final, np.pi, half_gap)[1]
    assert abs(overlap - np.sqrt(gap_factor[name])) < 1e-3

# Test: velocity direction and the effect of a sublattice-odd potential
forward = spinor(dirac(vector(150.0, 0.0)), 1)
back_same = spinor(dirac(vector(100.0, np.pi)), 1)
back_other = spinor(dirac(vector(100.0, np.pi)), -1)
speeds = [np.vdot(s, sigma_x @ s).real for s in (forward, back_same, back_other)]
assert np.allclose(speeds, [1, -1, 1])
odd_factor = abs(np.vdot(back_same, sigma_z @ forward))**2
interband_factor = abs(np.vdot(back_other, forward))**2
assert abs(odd_factor - 1) < 1e-12 and abs(interband_factor - 1) < 1e-12

# Test: field energy of exp(-q|z|) grows as q, so fixed energy gives 1/q
for q in (0.2, 1.0, 3.0):
    energy = 2 * quad(lambda z: 2 * q**2 * np.exp(-2 * q * z), 0, np.inf)[0]
    assert abs(energy / (2 * q) - 1) < 1e-7

# Nearest-neighbour lattice model: how large is F at exactly 180 degrees?
hopping = hbar_v / (1.5 * a_cc)
bonds = [vector(a_cc, np.radians(x)) for x in (90, 210, 330)]
K_length = 4 * np.pi / (3 * np.sqrt(3) * a_cc)
K_point = np.array([K_length, 0.0])


def lattice(k):
    f = -hopping * sum(np.exp(1j * np.dot(K_point + k, b)) for b in bonds)
    return np.array([[0, f], [np.conj(f), 0]])


def lattice_spinor(energy, angle):
    k = brentq(lambda x: abs(lattice(vector(x, angle))[0, 1]) - energy,
               0.5 * energy / hbar_v, 1.5 * energy / hbar_v, xtol=1e-13)
    return spinor(lattice(vector(k, angle)), 1)


warping = {}
for name, E_final in finals.items():
    warping[name] = max(abs(np.vdot(lattice_spinor(E_final, x + np.pi),
                                    lattice_spinor(E_initial, x)))**2
                        for x in np.radians(np.arange(0, 360, 5)))
    estimate = ((E_initial + E_final) / hbar_v * a_cc / 8)**2
    assert abs(warping[name] / estimate - 1) < 0.03   # next order in k a_cc


# Net momentum loss with and without the spinor factor; gains count as negative,
# so a share of the net total can be negative or exceed 100 %
def transfer(k2, theta):
    return np.sqrt(k_initial**2 + k2**2 - 2 * k_initial * k2 * np.cos(theta))


def coupling(q):
    return np.exp(-2 * q * d) / q


q_TF = (const.e**2 / (4 * np.pi * const.epsilon_0 * kappa * const.hbar * velocity)
        * 4 * k_initial)


def screened(q):
    return coupling(q) / (1 + q_TF / q)**2


def loss(k2, strength, with_spinor, start=0.0):
    def integrand(theta):
        F = (1 + np.cos(theta)) / 2 if with_spinor else 1.0
        return strength(transfer(k2, theta)) * F * (1 - k2 / k_initial * np.cos(theta))
    return quad(integrand, start, np.pi, epsabs=1e-11)[0]


print(f"hbar v = {hbar_v:.1f} meV nm")
print(f"Electron and Fermi energy = {E_initial:.0f} meV; phonon = {E_phonon:.0f} meV")
print(f"Separation d = {d:.2f} nm; temperature = {temperature:.0f} K")
print(f"Initial wavevector k = {k_initial:.4f} 1/nm")
print(f"Zero-temperature electron density = {k_initial**2 / np.pi * 1e14:.2e} cm^-2")
for degrees in (0, 60, 90, 120, 150, 170, 180):
    print(f"F({degrees} deg) = {(1 + np.cos(np.radians(degrees))) / 2:.4f}")
print(f"180 deg, interband factor = {interband_factor:.3f}")
print(f"180 deg, sigma_z potential, intraband factor = {odd_factor:.3f}")
print("Velocity/v along initial k: start, reversed k same band, reversed k other band"
      f" = {speeds[0]:.0f}, {speeds[1]:.0f}, {speeds[2]:.0f}")
kT = const.k * temperature / const.e * 1e3
print(f"Phonon occupation = {1 / np.expm1(E_phonon / kT):.3f}")
print(f"Thomas-Fermi wavevector (kappa = {kappa:.0f}) = {q_TF:.3f} 1/nm")
for name, E_final in finals.items():
    k2 = E_final / hbar_v
    ratio_flat = loss(k2, lambda q: 1.0, True) / loss(k2, lambda q: 1.0, False)
    assert abs(ratio_flat - (1 - k2 / (2 * k_initial)) / 2) < 1e-8
    ratio = loss(k2, coupling, True) / loss(k2, coupling, False)
    ratio_screened = loss(k2, screened, True) / loss(k2, screened, False)
    shares = [loss(k2, coupling, s, np.radians(150)) / loss(k2, coupling, s)
              for s in (False, True)]
    q_back = k_initial + k2
    vacancy = 1 - 1 / (np.exp((E_final - E_initial) / kT) + 1)
    print(f"[{name}] final energy = {E_final:.0f} meV; k' = {k2:.4f} 1/nm")
    print(f"[{name}] q at 180 deg = {q_back:.4f} 1/nm")
    print(f"[{name}] exp(-2qd)/q at 180 deg = {coupling(q_back):.3f} nm;"
          f" at 0 deg = {coupling(abs(k_initial - k2)):.3f} nm")
    print(f"[{name}] driven evolution: F(120 deg) = {driven[name, 120][1]:.4f}")
    print(f"[{name}] driven evolution: probability at 180 deg below 1e-16:"
          f" {driven[name, 180][0] < 1e-16}")
    print(f"[{name}] momentum-loss ratio spinor/no spinor, constant coupling"
          f" = {ratio_flat:.3f}")
    print(f"[{name}] same ratio, phonon coupling = {ratio:.3f};"
          f" with static screening = {ratio_screened:.3f}")
    print(f"[{name}] share of momentum loss from 150-180 deg: no spinor"
          f" = {100 * shares[0]:.1f} %, spinor = {100 * shares[1]:.2f} %")
    print(f"[{name}] largest F(180 deg) from warping = {warping[name]:.2e}")
    print(f"[{name}] F(180 deg) from a {2 * half_gap:.0f} meV gap"
          f" = {gap_factor[name]:.2e}")
    print(f"[{name}] final-state vacancy = {vacancy:.3f}")
    print(f"[{name}] intervalley/intravalley-180-deg squared coupling, no spinor"
          f" = {coupling(K_length) / coupling(q_back):.1e}")
print("verified")
```

Printed output:

```
hbar v = 658.2 meV nm
Electron and Fermi energy = 150 meV; phonon = 50 meV
Separation d = 0.35 nm; temperature = 300 K
Initial wavevector k = 0.2279 1/nm
Zero-temperature electron density = 1.65e+12 cm^-2
F(0 deg) = 1.0000
F(60 deg) = 0.7500
F(90 deg) = 0.5000
F(120 deg) = 0.2500
F(150 deg) = 0.0670
F(170 deg) = 0.0076
F(180 deg) = 0.0000
180 deg, interband factor = 1.000
180 deg, sigma_z potential, intraband factor = 1.000
Velocity/v along initial k: start, reversed k same band, reversed k other band = 1, -1, 1
Phonon occupation = 0.169
Thomas-Fermi wavevector (kappa = 3) = 0.665 1/nm
[emission] final energy = 100 meV; k' = 0.1519 1/nm
[emission] q at 180 deg = 0.3798 1/nm
[emission] exp(-2qd)/q at 180 deg = 2.018 nm; at 0 deg = 12.483 nm
[emission] driven evolution: F(120 deg) = 0.2500
[emission] driven evolution: probability at 180 deg below 1e-16: True
[emission] momentum-loss ratio spinor/no spinor, constant coupling = 0.333
[emission] same ratio, phonon coupling = 0.502; with static screening = 0.302
[emission] share of momentum loss from 150-180 deg: no spinor = 17.3 %, spinor = 0.78 %
[emission] largest F(180 deg) from warping = 4.55e-05
[emission] F(180 deg) from a 10 meV gap = 1.74e-03
[emission] final-state vacancy = 0.126
[emission] intervalley/intravalley-180-deg squared coupling, no spinor = 1.9e-07
[absorption] final energy = 200 meV; k' = 0.3039 1/nm
[absorption] q at 180 deg = 0.5317 1/nm
[absorption] exp(-2qd)/q at 180 deg = 1.296 nm; at 0 deg = 12.483 nm
[absorption] driven evolution: F(120 deg) = 0.2500
[absorption] driven evolution: probability at 180 deg below 1e-16: True
[absorption] momentum-loss ratio spinor/no spinor, constant coupling = 0.167
[absorption] same ratio, phonon coupling = -0.024; with static screening = 0.184
[absorption] share of momentum loss from 150-180 deg: no spinor = 41.4 %, spinor = -38.99 %
[absorption] largest F(180 deg) from warping = 8.91e-05
[absorption] F(180 deg) from a 10 meV gap = 8.51e-04
[absorption] final-state vacancy = 0.874
[absorption] intervalley/intravalley-180-deg squared coupling, no spinor = 3.0e-07
verified
```
